# Why one standing-wave mode drops a quarter and two drop everything: verification in Python

```python
"""
Result under test: a resonator whose modes all have one mirror parity drops
at most 1/4 of the light into any one port of a second waveguide; an even and
an odd mode with equal loaded energies can drop all of it into one port.

Symbols (energies in eV, measured from the optical carrier, hbar = 1):
  J      hopping of the chains that represent the guides, E = -2 J cos k
  B, D   full energy-decay widths of a mode into bus and drop guide
  L      intrinsic loss width; Gamma = B + D + L
  pole   loaded mode energy, including the shift caused by the guides
  sign   sign of the drop coupling relative to the bus coupling
Port order everywhere: bus forward, bus backward, drop forward, drop backward.
The exact chain scattering problem is compared with the resonance formulas.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const

J = 0.1
N = 8                     # sites per guide; mirror plane between sites 3 and 4
Mode = namedtuple("Mode", "parity pole B D L sign")


def scatter(E, levels, c_bus, c_drop, loss=None, pot=None, left=1.0, right=0.0):
    """Solve two open chains plus modes; return port and mode amplitudes."""
    levels = np.atleast_1d(levels)
    count = len(levels)
    c_bus = np.reshape(c_bus, (count, N))
    c_drop = np.reshape(c_drop, (count, N))
    loss = np.zeros(count) if loss is None else np.asarray(loss)
    k = np.arccos(-E / (2 * J))
    A = np.zeros((2 * N + count, 2 * N + count), complex)
    for g in range(2):
        idx = np.arange(g * N, (g + 1) * N)
        A[idx, idx] = E if pot is None else E - pot[g]
        A[idx[:-1], idx[1:]] = J
        A[idx[1:], idx[:-1]] = J
        A[idx[0], idx[0]] += J * np.exp(1j * k)
        A[idx[-1], idx[-1]] += J * np.exp(1j * k)
    couplings = np.hstack([c_bus, c_drop])
    A[:2 * N, 2 * N:] = -couplings.T
    A[2 * N:, :2 * N] = -couplings.conj()
    m = np.arange(2 * N, 2 * N + count)
    A[m, m] = E - levels + 0.5j * loss
    rhs = np.zeros(2 * N + count, complex)
    rhs[0] = 2j * J * np.sin(k) * left
    rhs[N - 1] = 2j * J * np.sin(k) * right
    psi = np.linalg.solve(A, rhs)
    ports = np.array([psi[N - 1] - right, psi[0] - left,
                      psi[2 * N - 1], psi[N]])
    return ports, psi[2 * N:]


def pair(parity, V):
    c = np.zeros(N, complex)
    c[N // 2 - 1], c[N // 2] = V, parity * V
    return c


def chain_setup(modes):
    """Bare levels and site couplings that should realize the given modes."""
    levels = [m.pole - m.parity * (m.B + m.D) / 2 for m in modes]
    cb = [pair(m.parity, np.sqrt(m.B * J / 2)) for m in modes]
    cd = [pair(m.parity, m.sign * np.sqrt(m.D * J / 2)) for m in modes]
    return levels, cb, cd, [m.L for m in modes]


def chain_power(E, modes):
    return np.abs(scatter(E, *chain_setup(modes))[0])**2


def formula_power(E, modes):
    r = {1: 1.0, -1: 1.0}
    t = {1: 0.0, -1: 0.0}
    for m in modes:
        den = (m.B + m.D + m.L) / 2 - 1j * (E - m.pole)
        r[m.parity] = 1 - m.B / den
        t[m.parity] = -m.sign * np.sqrt(m.B * m.D) / den
    amp = [r[1] + r[-1], r[1] - r[-1], t[1] + t[-1], t[1] - t[-1]]
    return np.abs(np.array(amp) / 2)**2


# ---------- worked-example inputs ----------
wavelength_nm = 1550.0
photon = const.h * const.c / (wavelength_nm * 1e-9) / const.e
B = 1.0e-4
Gamma = 2 * B
Q_intrinsic = 1.0e5
L = photon / Q_intrinsic
nm_per_eV = wavelength_nm / photon
even = Mode(1, 0.0, B, B, 0.0, 1)
odd = Mode(-1, 0.0, B, B, 0.0, 1)

# ---------- line shapes: exact chains against resonance formulas ----------


def curve_error(scale):
    cases = [
        [Mode(1, 0, B, B, 0, 1)],
        [Mode(-1, 0, B, 0.4 * B, 0, 1)],
        [Mode(1, 0, B, B, 0, 1), Mode(-1, 0, B, B, 0, 1)],
        [Mode(1, 0.3 * B, B, 0.7 * B, 0.1 * B, 1),
         Mode(-1, -0.5 * B, 1.8 * B, B, 0.2 * B, -1)],
    ]
    worst = 0.0
    for case in cases:
        scaled = [Mode(m.parity, m.pole * scale, m.B * scale, m.D * scale,
                       m.L * scale, m.sign) for m in case]
        for E in np.linspace(-5, 5, 101) * Gamma * scale:
            diff = chain_power(E, scaled) - formula_power(E, scaled)
            worst = max(worst, np.max(np.abs(diff)))
    return worst


error_full, error_half = curve_error(1.0), curve_error(0.5)
assert error_full < 3e-3
assert error_full / error_half > 1.8   # finite-bandwidth error must shrink

# ---------- one mode, two modes, choice of port ----------
one = chain_power(0.0, [even])
one_odd = chain_power(0.0, [odd])
two = chain_power(0.0, [even, odd])
two_back = chain_power(0.0, [even, odd._replace(sign=-1)])
assert np.allclose(one, 0.25, atol=1e-9)
assert np.allclose(one_odd, 0.25, atol=1e-9)
assert np.allclose(two, [0, 0, 1, 0], atol=1e-9)
assert np.allclose(two_back, [0, 0, 0, 1], atol=1e-9)

# Unequal linewidths: complete at centre, leakage only away from centre.
wide_odd = odd._replace(B=2 * B, D=2 * B)
unequal = chain_power(0.0, [even, wide_odd])
assert np.allclose(unequal, [0, 0, 1, 0], atol=1e-9)
scan = np.linspace(-3, 3, 1201) * Gamma
leak_unequal = max(chain_power(E, [even, wide_odd])[3] for E in scan)
leak_equal = max(chain_power(E, [even, odd])[3] for E in scan)
assert leak_unequal > 0.01 and leak_equal < 1e-4

# ---------- the odd half of the light cannot enter an even mode ----------
setup = chain_setup([even])
ports_e, mode_e = scatter(0.0, *setup, left=1, right=1)
ports_o, mode_o = scatter(0.0, *setup, left=1, right=-1)
even_transfer = np.sum(np.abs(ports_e[2:])**2) / 2
odd_transfer = np.sum(np.abs(ports_o[2:])**2) / 2
assert abs(even_transfer - 1) < 1e-9
assert odd_transfer < 1e-18 and abs(mode_o[0]) < 1e-9 * abs(mode_e[0])

# ---------- guide-induced splitting of equal bare levels ----------
_, cb, cd, _ = chain_setup([even, odd])
peak_even = scan[np.argmax([abs(scatter(E, 0.0, cb[0], cd[0], left=1,
                                        right=1)[0][2]) for E in scan])]
peak_odd = scan[np.argmax([abs(scatter(E, 0.0, cb[1], cd[1], left=1,
                                       right=-1)[0][2]) for E in scan])]
assert abs(peak_even - Gamma / 2) < 0.02 * Gamma
assert abs(peak_odd + Gamma / 2) < 0.02 * Gamma
bare = np.array([np.abs(scatter(E, [0.0, 0.0], cb, cd)[0])**2 for E in scan])
bare_centre = np.abs(scatter(0.0, [0.0, 0.0], cb, cd)[0])**2
bare_best = bare[:, 2].max()
assert abs(bare_centre[2] - 0.25) < 1e-9
assert abs(bare_best - (1 + np.sqrt(5)) / 8) < 1e-3

# ---------- random searches for a violation of the one-mode limit ----------
rng = np.random.default_rng(7)
levels_scan = np.linspace(-0.3, 0.3, 121) * J
best_no_mirror = 0.0
best_reflectors = 0.0
for trial in range(100):
    c = np.zeros((2, N))
    c[:, 2:6] = 0.1 * J * rng.normal(size=(2, 4))
    half = 0.1 * J * rng.normal(size=(2, 2))
    s = np.zeros((2, N))
    s[:, 2:4] = half
    s[:, 4:6] = half[:, ::-1]
    u = 0.3 * J * rng.normal(size=(2, N // 2))
    u = np.hstack([u, u[:, ::-1]])
    for level in levels_scan:
        p = np.abs(scatter(0.0, level, c[0], c[1])[0][2:])**2
        best_no_mirror = max(best_no_mirror, p.max())
        p = np.abs(scatter(0.0, level, s[0], s[1], pot=u)[0][2:])**2
        best_reflectors = max(best_reflectors, p.max())
assert 0.24 < best_no_mirror < 0.25 + 1e-9
assert 0.24 < best_reflectors < 0.25 + 1e-9

# ---------- two ways round the limit, outside its assumptions ----------
V = 0.1 * J
travelling = pair(1j, V)
evade_travelling = np.abs(scatter(0.0, 0.0, travelling, travelling)[0][2])**2
point = np.zeros(N)
point[3] = V
wall = np.zeros((2, N))
wall[:, 4] = 1e6 * J
evade_wall = np.abs(scatter(0.0, 0.0, point, point, pot=wall)[0][3])**2
assert abs(evade_travelling - 1) < 1e-9
assert abs(evade_wall - 1) < 1e-4

# ---------- loss and residual splitting ----------
lossy = [even._replace(L=L), odd._replace(L=L)]
loss_ports = chain_power(0.0, lossy)
loss_one = chain_power(0.0, lossy[:1])
assert abs(loss_ports[2] - (2 * B / (2 * B + L))**2) < 1e-6


def split_modes(delta, extra_loss=0.0):
    return [even._replace(pole=delta / 2, L=extra_loss),
            odd._replace(pole=-delta / 2, L=extra_loss)]


delta90 = Gamma * np.sqrt(1 / np.sqrt(0.9) - 1)
assert abs(chain_power(0.0, split_modes(delta90))[2] - 0.9) < 1e-6
split_nm = 0.2
delta_rough = split_nm / nm_per_eV
split_drop = chain_power(0.0, split_modes(delta_rough))[2]
assert abs(split_drop - 1 / (1 + (delta_rough / Gamma)**2)**2) < 1e-6
combined = chain_power(0.0, split_modes(delta_rough, L))[2]

# ---------- stored energy and neglected material effects ----------
_, amplitudes = scatter(0.0, *chain_setup([even, odd]))
assert abs(B * np.sum(np.abs(amplitudes)**2) / (2 * J) - 1) < 1e-9
hbar_eV = const.hbar / const.e
power = 1e-4                       # W
index = 3.5                        # rough silicon values from here on
dn_dT = 1.8e-4                     # 1/K
volume = 1e-18                     # m^3
beta = 8e-12                       # two-photon absorption, m/W
kerr = 4e-18                       # m^2/W
absorbed = 0.1                     # fraction of intrinsic loss turned to heat
R_thermal = 5e4                    # K/W
lifetime = 1e-9                    # carrier lifetime, s
energy = power * hbar_eV / B
speed = const.c / index
intensity = speed * energy / volume
tpa_rate = beta * intensity * speed
tpa_width = hbar_eV * tpa_rate
kerr_shift = photon * kerr * intensity / index
carriers = (tpa_rate * energy / (2 * photon * const.e)
            * lifetime / volume * 1e-6)
heating = absorbed * L / hbar_eV * energy * R_thermal
shift_per_K = photon * dn_dT / index
half_drop_K = (Gamma / 2) / shift_per_K
assert abs(chain_power(half_drop_K * shift_per_K, [even, odd])[2] - 0.5) < 1e-3


def percent(values):
    return " ".join(f"{100 * abs(x):.2f}" for x in values)


print("Port order: bus fwd, bus back, drop fwd, drop back")
print(f"wavelength: {wavelength_nm:.0f} nm")
print(f"photon energy: {photon:.4f} eV")
print(f"chain hopping J: {J:.2f} eV")
print(f"width per guide B = D: {B*1e3:.3f} meV")
print(f"lossless linewidth Gamma: {Gamma*1e3:.3f} meV")
print(f"  the same linewidth: {Gamma*nm_per_eV:.3f} nm")
print(f"loaded Q without loss: {photon/Gamma:.0f}")
print(f"one even mode, ports: {percent(one)} %")
print(f"one odd mode, ports: {percent(one_odd)} %")
print(f"two aligned modes, ports: {percent(two)} %")
print(f"two modes, drop sign flipped: {percent(two_back)} %")
print(f"even drive, one even mode, transfer: {100*even_transfer:.2f} %")
print(f"odd drive, one even mode, transfer: {100*odd_transfer:.2f} %")
print(f"odd mode twice as wide, centre: {percent(unequal)} %")
print(f"  its largest backward drop: {100*leak_unequal:.2f} %")
print(f"guide shift, even mode: {peak_even*1e3:+.3f} meV")
print(f"guide shift, odd mode: {peak_odd*1e3:+.3f} meV")
print(f"equal bare levels, centre: {percent(bare_centre)} %")
print(f"equal bare levels, best fwd drop: {100*bare_best:.2f} %")
print(f"random one-mode search, no mirror: {100*best_no_mirror:.2f} %")
print(f"random search, symmetric reflectors: {100*best_reflectors:.2f} %")
print(f"single one-way (non-reciprocal) mode, drop: {100*evade_travelling:.2f} %")
print(f"one mode, one-sided reflectors: {100*evade_wall:.2f} %")
print(f"largest chain-formula difference: {error_full:.1e}")
print(f"  with all widths halved: {error_half:.1e}")
print(f"intrinsic Q (rough): {Q_intrinsic:.0f}")
print(f"intrinsic loss width L: {L*1e3:.4f} meV")
print(f"two modes with loss, ports: {percent(loss_ports)} %")
print(f"one mode with loss, fwd drop: {100*loss_one[2]:.2f} %")
print(f"splitting that leaves 90 % drop: {delta90*1e3:.4f} meV")
print(f"  the same splitting: {delta90*nm_per_eV:.3f} nm")
print(f"assumed residual splitting: {split_nm:.1f} nm")
print(f"  drop with that splitting: {100*split_drop:.1f} %")
print(f"  drop with splitting and loss: {100*combined:.1f} %")
print(f"silicon index (rough): {index:.1f}")
print(f"index change with temperature (rough): {dn_dT:.1e} 1/K")
print(f"thermal line shift, magnitude: {shift_per_K*1e3:.4f} meV/K")
print(f"temperature change that halves drop: {half_drop_K:.2f} K")
print(f"input power: {power*1e3:.2f} mW")
print(f"mode volume (rough): {volume*1e18:.1f} um^3")
print(f"stored energy: {energy*1e15:.3f} fJ")
print(f"two-photon coefficient (rough): {beta:.1e} m/W")
print(f"two-photon loss width: {tpa_width*1e3:.1e} meV")
print(f"Kerr coefficient (rough): {kerr:.1e} m^2/W")
print(f"Kerr line shift, magnitude: {kerr_shift*1e3:.1e} meV")
print(f"carrier lifetime (rough): {lifetime*1e9:.1f} ns")
print(f"two-photon carrier density: {carriers:.1e} cm^-3")
print(f"heat fraction of loss (assumed): {absorbed:.2f}")
print(f"thermal resistance (rough): {R_thermal:.1e} K/W")
print(f"self-heating: {heating:.3f} K")
print(f"self-heating line shift: {heating*shift_per_K*1e3:.1e} meV")
print("finished without a failed check")
```

Running it gives:

```
Port order: bus fwd, bus back, drop fwd, drop back
wavelength: 1550 nm
photon energy: 0.7999 eV
chain hopping J: 0.10 eV
width per guide B = D: 0.100 meV
lossless linewidth Gamma: 0.200 meV
  the same linewidth: 0.388 nm
loaded Q without loss: 3999
one even mode, ports: 25.00 25.00 25.00 25.00 %
one odd mode, ports: 25.00 25.00 25.00 25.00 %
two aligned modes, ports: 0.00 0.00 100.00 0.00 %
two modes, drop sign flipped: 0.00 0.00 0.00 100.00 %
even drive, one even mode, transfer: 100.00 %
odd drive, one even mode, transfer: 0.00 %
odd mode twice as wide, centre: 0.00 0.00 100.00 0.00 %
  its largest backward drop: 2.79 %
guide shift, even mode: +0.100 meV
guide shift, odd mode: -0.100 meV
equal bare levels, centre: 25.00 25.00 25.00 25.00 %
equal bare levels, best fwd drop: 40.46 %
random one-mode search, no mirror: 25.00 %
random search, symmetric reflectors: 24.91 %
single one-way (non-reciprocal) mode, drop: 100.00 %
one mode, one-sided reflectors: 100.00 %
largest chain-formula difference: 3.7e-04
  with all widths halved: 1.9e-04
intrinsic Q (rough): 100000
intrinsic loss width L: 0.0080 meV
two modes with loss, ports: 0.15 0.00 92.46 0.00 %
one mode with loss, fwd drop: 23.11 %
splitting that leaves 90 % drop: 0.0465 meV
  the same splitting: 0.090 nm
assumed residual splitting: 0.2 nm
  drop with that splitting: 62.4 %
  drop with splitting and loss: 59.5 %
silicon index (rough): 3.5
index change with temperature (rough): 1.8e-04 1/K
thermal line shift, magnitude: 0.0411 meV/K
temperature change that halves drop: 2.43 K
input power: 0.10 mW
mode volume (rough): 1.0 um^3
stored energy: 0.658 fJ
two-photon coefficient (rough): 8.0e-12 m/W
two-photon loss width: 2.5e-05 meV
Kerr coefficient (rough): 4.0e-18 m^2/W
Kerr line shift, magnitude: 5.2e-05 meV
carrier lifetime (rough): 1.0 ns
two-photon carrier density: 9.9e+13 cm^-3
heat fraction of loss (assumed): 0.10
thermal resistance (rough): 5.0e+04 K/W
self-heating: 0.040 K
self-heating line shift: 1.6e-03 meV
finished without a failed check
```
